QUESTION

A nonlinear molecule has N nuclei and point group G. For each R in G, let N_R be the number of nuclei whose reference positions R leaves unmoved.

(a) Find the character χ_3N(R) of the representation carried by the 3N Cartesian displacements.
(b) Find the characters carried by the rigid translations and the rigid rotations.
(c) Deduce the character χ_vib(R) of the vibrational representation.
(d) Apply the result to CH4 with point group Td and reduce the vibrational representation.


SOLUTION

Premises and conventions

P1. The reference positions r_1, …, r_N are distinct and do not all lie on one line. The origin is the centre of mass, so Σ_a m_a r_a = 0.

P2. Each R in G is a real orthogonal 3×3 matrix that carries every reference position to that of a nucleus of the same kind:

   R r_a = r_p(a),   m_p(a) = m_a.

Here p is a permutation of the labels 1, …, N. It depends on R and is written p_R where two operations occur together.

P3. The displacements u_a are treated to first order. The reference configuration is an equilibrium of a twice differentiable potential energy U, which does not change when the whole molecule is translated or rotated.

Operations are active: they move the displacements and leave the axes fixed. Write d = det R. Since R is orthogonal, d = +1 (proper) or d = −1 (improper). A proper operation is a rotation through θ about an axis. An improper operation is a rotation through θ about an axis followed by reflection in the plane perpendicular to that axis. With this convention a mirror reflection has θ = 0 and the inversion has θ = π.


(a) The Cartesian representation

Step 1: the action on displacements. Before the operation, nucleus a sits at r_a + u_a. The operation carries this point to

   R(r_a + u_a) = r_p(a) + R u_a.

The displacement now found at site p(a) is therefore R u_a. This defines a linear operator D(R) on the 3N-dimensional space of displacements u = (u_1, …, u_N):

   [D(R)u]_p(a) = R u_a.   (1)

Step 2: D is a representation. For two operations S and R,

   S R r_a = S r_{p_R(a)} = r_{p_S(p_R(a))}.

Because the positions are distinct, p_SR(a) = p_S(p_R(a)). Applying (1) twice puts the displacement S R u_a at this site. Applying (1) once with the operation SR puts the same displacement at the same site. Hence D(S)D(R) = D(SR).

Step 3: the trace. Divide the matrix of D(R) into 3×3 blocks labelled by nuclei. By (1), the block in row b and column a is R if b = p(a), and zero otherwise. A diagonal block is thus R if p(a) = a, and zero otherwise. There are N_R unmoved nuclei, so

   χ_3N(R) = N_R tr R.   (2)

Step 4: the trace of R. Let R be proper. Since R Rᵀ = 1,

   det(R − 1) = det(R − R Rᵀ) = det R · det(1 − Rᵀ) = det(1 − R) = −det(R − 1).

The last equality holds because the matrix has three rows. So det(R − 1) = 0, and there is a unit vector n with R n = n. The plane perpendicular to n is mapped to itself by an orthogonal 2×2 matrix. Its determinant is det R divided by the eigenvalue on n, which is +1, so it is a plane rotation with trace 2 cos θ. Therefore tr R = 1 + 2 cos θ.

Let R be improper. Then −R is orthogonal with determinant +1, and the argument just given supplies a unit vector n with −R n = n, that is, R n = −n. The determinant of R in the perpendicular plane is (−1)/(−1) = +1. The action in that plane is again a rotation with trace 2 cos θ, while n is reversed. This is the stated rotation followed by reflection, and tr R = −1 + 2 cos θ.

Both cases are contained in

   tr R = d + 2 cos θ.   (3)

Inserting (3) in (2) gives

   χ_3N(R) = N_R (2 cos θ + 1),   R proper,
   χ_3N(R) = N_R (2 cos θ − 1),   R improper.   (4)


(b) Rigid translations and rotations

Step 5: translations. A rigid translation has u_a = t for every a. By (1), D(R) turns it into the displacement R t at every site. The translations thus form an invariant three-dimensional subspace on which t → R t, and

   χ_trans(R) = tr R.   (5)

Step 6: rotations. To first order, a rigid rotation about the origin has u_a = ω × r_a. Its transformation requires the effect of R on a vector product. For arbitrary vectors x, y, z, the scalar triple product is a determinant, so

   (R z)·(R x × R y) = d z·(x × y) = d (R z)·R(x × y).

The last equality uses the orthogonality of R. Since R z is arbitrary, R x × R y = d R(x × y). Multiplying by d and using d² = 1 gives

   R(x × y) = d (R x) × (R y).

With x = ω and y = r_a, the displacement produced at site p(a) is

   R(ω × r_a) = d (R ω) × (R r_a) = (d R ω) × r_p(a).

This is again a rigid rotation, with ω → d R ω. Provided that different ω give different displacements, which Step 7 proves,

   χ_rot(R) = d tr R.   (6)

Step 7: these motions span six dimensions. Suppose that a translation and a rotation add to zero:

   t + ω × r_a = 0 for every a.

Multiply by m_a and sum over a. The centre-of-mass condition removes the second term and leaves t Σ_a m_a = 0, so t = 0. Then ω × r_a = 0 for every a. If ω were nonzero, every r_a would lie on the line through the origin along ω, contrary to P1. Hence ω = 0. The three translations and three rotations are linearly independent, and they span a six-dimensional invariant space W.


(c) The vibrational representation

Step 8: an invariant complement. Define the mass-weighted scalar product

   (u, v) = Σ_a m_a u_a·v_a.

It is unchanged when D(R) acts on both vectors, because R preserves the dot product and p(a) has the same mass as a. Let V be the orthogonal complement of W in this product. Its dimension is 3N − 6.

For w in W and v in V,

   (w, D(R)v) = (D(R⁻¹)w, v) = 0,

since D(R⁻¹)w is in W. Hence D(R)v is in V, and V is invariant. Written out, orthogonality to all translations and rotations reads

   Σ_a m_a v_a = 0,   Σ_a m_a r_a × v_a = 0.

Step 9: V contains the vibrations. Let K be the symmetric matrix of second derivatives of U at the reference configuration. Every rigidly moved copy of the equilibrium is also an equilibrium, so the gradient of U vanishes along any path of rigid motions. Differentiating this statement at the reference configuration gives K w = 0 for every w in W.

The linear equations of motion are ü = −M⁻¹K u, with M the diagonal mass matrix. For v in V,

   (w, M⁻¹K v) = wᵀK v = (K w)ᵀv = 0.

The acceleration of a displacement in V therefore lies in V. A motion that starts with displacement and velocity in V stays there, separate from rigid translation and rotation. V is the space of vibrational displacements.

Step 10: subtraction of characters. In a basis adapted to translations, rotations and V, the matrix D(R) is block diagonal. Its trace is the sum of the three block traces. From (2), (5) and (6),

   χ_vib(R) = N_R tr R − tr R − d tr R = (N_R − 1 − d) tr R.   (7)

For a proper operation d = +1, and the translations and rotations contribute equally. For an improper operation d = −1, and their contributions cancel. With (3),

   χ_vib(R) = (N_R − 2)(1 + 2 cos θ),   R proper,
   χ_vib(R) = N_R (2 cos θ − 1),   R improper.   (8)

For the identity, N_R = N and θ = 0, so (8) gives 3(N − 2) = 3N − 6, the dimension of V. The masses do not appear in (8): they enter the choice of V but not its character.


(d) Illustration: CH4 in Td

Geometry. Put C at the origin and the four H nuclei at

   H1: a(1, 1, 1),   H2: a(1, −1, −1),
   H3: a(−1, 1, −1),   H4: a(−1, −1, 1),

where a is any positive length. The operations of Td permute the coordinates x, y, z and change the signs of an even number of them. There are 6 permutations and 4 sign choices, hence 24 operations. Their classes are E, 8C3, 3C2, 6S4 and 6σd.

Unmoved nuclei. N_R and θ follow from one representative of each class:

E: (x, y, z) → (x, y, z). All nuclei stay. N_R = 5, θ = 0, proper.

C3: (x, y, z) → (z, x, y). C and H1 stay, while H2 → H3 → H4 → H2. N_R = 2, θ = 2π/3, proper.

C2: (x, y, z) → (−x, −y, z). C stays, while H1 ↔ H4 and H2 ↔ H3. N_R = 1, θ = π, proper.

S4: (x, y, z) → (−y, x, −z). C stays, while H1 → H3 → H4 → H2 → H1. N_R = 1, θ = π/2, improper.

σd: (x, y, z) → (y, x, z). C, H1 and H4 stay, while H2 ↔ H3. N_R = 3, θ = 0, improper.

Characters. Equations (4) and (8) give

   E:    χ_3N = 15,   χ_vib = 9
   C3:   χ_3N = 0,   χ_vib = 0
   C2:   χ_3N = -1,   χ_vib = 1
   S4:   χ_3N = -1,   χ_vib = -1
   σd:   χ_3N = 3,   χ_vib = 3

Check by projection. Let the six columns of B be the rigid translations and rotations of this geometry. The matrix

   Π = 1 − B(BᵀMB)⁻¹BᵀM

gives zero on W and leaves V unchanged. Since D(R) preserves both spaces, tr[D(R)Π] = χ_vib(R). With an assumed mass ratio m_C/m_H = 12, the explicit matrices give -1 for S4 and 3 for σd, in agreement with the list.

Reduction. The irreducible characters of Td are

          E   8C3   3C2   6S4   6σd
   A1     1     1     1     1     1
   A2     1     1     1    −1    −1
   E      2    −1     2     0     0
   T1     3     0    −1     1    −1
   T2     3     0    −1    −1     1

By the orthogonality theorem for characters of a finite group, the multiplicity of the irreducible representation i is

   n_i = (1/g) Σ_C g_C χ_i(C) χ_vib(C),

where g is the order of the group, g_C is the number of operations in class C, and the characters χ_i are real. Using v(C) for χ_vib(C), the five sums are

   n(A1) = [v(E) + 8v(C3) + 3v(C2) + 6v(S4) + 6v(σd)]/g = 1
   n(A2) = [v(E) + 8v(C3) + 3v(C2) − 6v(S4) − 6v(σd)]/g = 0
   n(E) = [2v(E) − 8v(C3) + 6v(C2)]/g = 1
   n(T1) = [3v(E) − 3v(C2) + 6v(S4) − 6v(σd)]/g = 0
   n(T2) = [3v(E) − 3v(C2) − 6v(S4) + 6v(σd)]/g = 2

The result is

   Γ_vib = A1 + E + 2T2.

The dimensions of these representations add to 1 + 2 + 2·3 = 9, which equals 3N − 6 for N = 5.